# Chemical hardness matrix: frozen-orbital and relaxation terms, derived two ways: test program

```python
# Chemical hardness matrix of a Kohn-Sham atom (LDA: Slater + PW92, spin-unpolarized).
# Result under test (atomic units), n_i = |psi_i|^2, f_i occupations, eps_i eigenvalues:
#   H_ij = (1/2) d2E/df_i df_j = (1/2) d eps_i/df_j = H_Hartree + H_xc + H_relax
#   H_Hartree = <n_i|1/r12|n_j>/2,  H_xc = int n_i fxc n_j /2,
#   H_relax = <n_i|K[(1-chi0 K)^-1 - 1]|n_j>/2,  K = 1/r12 + fxc,  chi0 = independent response.
#   m-resolved p shell: H_{m,m'} = h0_pp + a_m a_m' h2, a_0 = 2, a_(+-1) = -1 (h2: L=2 channel).
# Radial finite-element DVR: c_a = u(r_a) sqrt(w_a), rho_a = electrons at node a.
# Systems: Si 3s2 3p2 all-electron (AE), frozen core density (FC), Kerker pseudopotential (PS),
# and PS with Louie-Froyen-Cohen core correction (NLCC).
import numpy as np
from math import factorial
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import gammainc, gamma, lpmv
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j
from pyscf.dft import libxc

EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
Z, RC_A, R0_A = 14, 0.95, 0.50
EDGES_A = [0, 0.05, 0.13, 0.26, R0_A, RC_A, 1.6, 2.6, 4.2, 6.4, 9.0, 12.0, 16.0]
WEIGHT = {(l, L, lp): float((2*lp+1) * wigner_3j(l, L, lp, 0, 0, 0)**2)
          for l in (0, 1) for L in (0, 2) for lp in range(4)}

class Grid:
    def __init__(s, edges, n):
        s.edges, s.n = np.array(edges), n
        P = Legendre.basis(n-1)
        xi = np.sort(P.deriv().roots().real)
        xi = xi - P.deriv()(xi) / P.deriv(2)(xi)
        x = np.concatenate([[-1.0], xi, [1.0]])
        w = 2 / (n*(n-1)*P(x)**2)
        D = P(x)[:, None] / P(x)[None, :] / (x[:, None] - x[None, :] + np.eye(n))
        np.fill_diagonal(D, 0.0)
        np.fill_diagonal(D, -D.sum(1))
        ne = len(edges) - 1
        M = ne*(n-1) + 1
        S, W, rf = np.zeros((M, M)), np.zeros(M), np.zeros(M)
        for e in range(ne):
            h = (s.edges[e+1] - s.edges[e]) / 2
            sl = slice(e*(n-1), e*(n-1) + n)
            rf[sl] = s.edges[e] + h*(x + 1)
            W[sl] += h*w
            S[sl, sl] += (D.T * w) @ D / h
        s.rf, s.r, s.w, s.N, s.R = rf, rf[1:-1], W[1:-1], M-2, s.edges[-1]
        sw = np.sqrt(s.w)
        s.T = 0.5 * S[1:-1, 1:-1] / np.outer(sw, sw)
        s.T = 0.5 * (s.T + s.T.T)
        s.vol = 4*np.pi * s.r**2 * s.w
        s.J = {}
        for L in (0, 2):   # kernel r<^L / r>^(L+1) / (2L+1)
            G = np.linalg.inv(2*s.T + np.diag(L*(L+1) / s.r**2))
            s.J[L] = (G / np.outer(s.r*sw, s.r*sw)
                      + np.outer(s.r, s.r)**L / s.R**(2*L+1) / (2*L+1))

    def piece(s, e, values):   # interpolating polynomial on element e
        full = np.concatenate([[0.0], values, [0.0]])
        sl = slice(e*(s.n-1), e*(s.n-1) + s.n)
        return Legendre.fit(s.rf[sl], full[sl], s.n-1, domain=[s.edges[e], s.edges[e+1]])

def xc(dens):
    out = libxc.eval_xc('LDA_X,LDA_C_PW', np.ascontiguousarray(dens.ravel()), spin=0, deriv=2)
    return [np.asarray(a).reshape(dens.shape) for a in (out[0], out[1][0], out[2][0])]

def channels(g, S, V, ls):
    ch = {}
    for l in ls:
        H = g.T + np.diag(l*(l+1)/(2*g.r**2) + S['vext'][l] + V)
        E, C = eigh(H)
        ch[l] = (E, C, H)
    return ch

def chi0(g, S, f, ch, L):
    X = np.zeros((g.N, g.N))
    for fk, (l, idx) in zip(f, S['states']):
        c, ek = ch[l][1][:, idx], ch[l][0][idx]
        for lp in range(4):
            wt = WEIGHT[(l, L, lp)]
            if wt == 0:
                continue
            E, C = ch[lp][0], ch[lp][1]
            d = ek - E
            if lp == l:
                d[idx] = np.inf
            X += 2*fk*wt * c[:, None] * ((C / d) @ C.T) * c[None, :]
    return X

def scf(g, S, f, V):
    V, last = V.copy(), False
    for it in range(300):
        ch = channels(g, S, V, (0, 1))
        c = np.array([ch[l][1][:, i] for l, i in S['states']])
        rho = f @ c**2
        exc, vxc, fxc = xc((rho + S['core']) / g.vol)
        F = g.J[0] @ rho + vxc - V
        err = rho @ abs(F) / f.sum()
        if last:
            break
        if err > 0.02:
            V = V + 0.3*F
        else:   # Newton step: affects only the path, not the fixed point
            K = g.J[0] + np.diag(fxc / g.vol)
            V = V + np.linalg.solve(np.eye(g.N) - K @ chi0(g, S, f, ch, 0), F)
            last = err < 1e-7
    assert last and err < 1e-8
    eps = np.array([c[k] @ ch[l][2] @ c[k] for k, (l, i) in enumerate(S['states'])])
    E = f @ (eps - c**2 @ V) + 0.5*rho @ g.J[0] @ rho + (rho + S['core']) @ exc
    return dict(V=V, c=c, rho=rho, eps=eps, E=E, kx=fxc / g.vol)

def hardness(g, S, ref, L):
    ch = channels(g, S, ref['V'], range(4))
    X = chi0(g, S, S['f'], ch, L)
    K = g.J[L] + np.diag(ref['kx'])
    n = (ref['c'][S['val']]**2).T
    A = np.eye(g.N) - X @ K
    dn = np.linalg.solve(A, n)
    p = 0.5 / (2*L+1)
    out = dict(H=p*n.T @ g.J[L] @ n, xc=p*n.T @ (ref['kx'][:, None]*n), rel=p*n.T @ K @ (dn - n),
               dn=dn, pre=np.linalg.inv(A.T), stab=np.linalg.eigvals(A).real.min(),
               chimax=np.linalg.eigvalsh(0.5*(X + X.T)).max())
    out['tot'] = out['H'] + out['xc'] + out['rel']
    return out

MU, WM = leggauss(10)
P2 = 1.5*MU**2 - 0.5
def ylm(l, m):
    return np.sqrt((2*l+1)*factorial(l-m)/factorial(l+m)) * lpmv(m, l, MU)

def axial(g, S, ref, df0, pre0, pre2):
    # axially symmetric coupled-channel SCF with df0 added to the valence p, m=0 orbital
    N, V0, V2 = g.N, ref['V'].copy(), np.zeros(g.N)
    ks, kp = S['val']
    for it in range(14):
        rho, eps = np.zeros((N, len(MU))), {}
        for m, ls in ((0, (0, 2)), (0, (1, 3)), (1, (1, 3))):
            y = [ylm(l, m) for l in ls]
            H = np.zeros((2*N, 2*N))
            for a in range(2):
                for b in range(2):
                    blk = np.diag(0.5*np.sum(WM*y[a]*y[b]*P2) * V2)
                    if a == b:
                        l = ls[a]
                        blk = blk + g.T + np.diag(l*(l+1)/(2*g.r**2) + S['vext'][l] + V0)
                    H[a*N:(a+1)*N, b*N:(b+1)*N] = blk
            mem = [k for k, (l, i) in enumerate(S['states']) if l == ls[0]]
            C = eigh(H, subset_by_index=[0, max(S['states'][k][1] for k in mem)])[1]
            for k in mem:
                c = C[:, S['states'][k][1]]
                occ = S['f'][k] * (1.0 if ls[0] == 0 else (1/3 if m == 0 else 2/3))
                if k == kp and m == 0:
                    occ += df0
                rho += occ * (c[:N, None]*y[0] + c[N:, None]*y[1])**2
                eps[(k, m)] = c @ H @ c
        vxc = xc((rho + S['core'][:, None]) / g.vol[:, None])[1]
        r0, r2 = 0.5*rho @ WM, 2.5*rho @ (WM*P2)
        F0 = g.J[0] @ r0 + 0.5*vxc @ WM - V0
        F2 = g.J[2] @ r2 + 2.5*vxc @ (WM*P2) - V2
        err = r0 @ (abs(F0) + abs(F2)) / r0.sum()
        if err < 3e-10:
            break
        V0, V2 = V0 + pre0 @ F0, V2 + pre2 @ F2
    assert err < 1e-8
    return np.array([eps[(ks, 0)], eps[(kp, 0)], eps[(kp, 1)]])

def d1(v, h):   # v = values at -2h, -h, 0, h, 2h
    return (8*(v[3] - v[1]) - (v[4] - v[0])) / (12*h)
def d2(v, h):
    return (16*(v[3] + v[1]) - (v[4] + v[0]) - 30*v[2]) / (12*h*h)

def all_electron(g):
    S = dict(vext=[-Z/g.r]*4, core=np.zeros(g.N), val=[3, 4], f=np.array([2., 2., 6., 2., 2.]),
             states=[(0, 0), (0, 1), (1, 0), (0, 2), (1, 1)])
    phi = 1 / (1 + 0.536*g.r / (0.8853*Z**(-1/3)))**2   # starting guess only
    return S, scf(g, S, S['f'], (Z-1)*(1-phi)/g.r)

def field_form(g, c2):   # per-element (1/2) int Q_i Q_j / s^2 ds
    xg, wg = leggauss(30)
    Q0, parts = np.zeros(2), []
    for e in range(len(g.edges) - 1):
        a, b = g.edges[e], g.edges[e+1]
        s = a + (b-a)*(xg+1)/2
        Q = [(g.piece(e, c/np.sqrt(g.w))**2).integ(lbnd=a) for c in c2]
        q = np.array([Q0[i] + Q[i](s) for i in range(2)])
        parts.append(0.5 * (q * (wg*(b-a)/2/s**2)) @ q.T)
        Q0 = Q0 + np.array([Q[i](b) for i in range(2)])
    return np.array(parts)

g = Grid(np.array(EDGES_A)/BOHR, 12)
r = g.r
# solver and Coulomb kernels on hydrogenic ions
hy = channels(g, dict(vext=[-Z/r]*4), 0*r, (0, 1))
for l in (0, 1):
    for i in range(3):
        assert abs(hy[l][0][i] + Z**2/(2*(i+l+1)**2)) < 1e-6
c2p = channels(g, dict(vext=[-4/r]*4), 0*r, (1,))[1][1][:, 0]**2
for k in (0, 2):
    Fk = 4*2*quad(lambda s: s**(3-k)*np.exp(-s)/24 * gamma(k+5)*gammainc(k+5, s)/24,
                  0, 80, epsabs=1e-12, limit=200)[0]
    assert abs((2*k+1)*c2p @ g.J[k] @ c2p - Fk) < 1e-7

AE, ae = all_electron(g)
rho_core = AE['f'][:3] @ ae['c'][:3]**2
fv = np.array([2., 2.])
vhc = g.J[0] @ rho_core
FC = dict(vext=[-Z/r + vhc]*4, core=rho_core, val=[0, 1], f=fv, states=[(0, 2), (1, 1)])
# Kerker construction: u = r^(l+1) exp(p), p = al r^4 + be r^3 + ga r^2 + de inside rc
rc, r0 = RC_A/BOHR, R0_A/BOHR
ic, ins = np.argmin(abs(r - rc)), r < rc - 1e-9
vae = -Z/r + ae['V']
vscr, cps = [], []
for l in (0, 1):
    u = ae['c'][3+l] / np.sqrt(g.w)
    u = u * np.sign(u[ic])
    e = ae['eps'][3+l]
    p0 = np.log(u[ic] / rc**(l+1))
    p1 = g.piece(EDGES_A.index(RC_A), u).deriv()(rc)/u[ic] - (l+1)/rc
    p2 = 2*(vae[ic] - e) - 2*(l+1)*p1/rc - p1**2
    Mk = np.array([[rc**4, rc**3, rc**2], [4*rc**3, 3*rc**2, 2*rc], [12*rc**2, 6*rc, 2]])
    def poly(de):
        al, be, ga = np.linalg.solve(Mk, [p0 - de, p1, p2])
        return np.poly1d([al, be, ga, 0, de])
    target = g.w[ins] @ u[ins]**2
    de = brentq(lambda d: g.w[ins] @ (r[ins]**(2*l+2)*np.exp(2*poly(d)(r[ins]))) - target,
                -60, 30, xtol=1e-14)
    p = poly(de)
    up, v = u.copy(), vae.copy()
    up[ins] = r[ins]**(l+1) * np.exp(p(r[ins]))
    v[ins] = e + (l+1)*p.deriv()(r[ins])/r[ins] + 0.5*(p.deriv(2)(r[ins]) + p.deriv()(r[ins])**2)
    vscr.append(v)
    cps.append(up*np.sqrt(g.w))
rho_ps = fv @ np.array(cps)**2
ncore = rho_core / g.vol
i0, in0 = np.argmin(abs(r - r0)), r < r0 - 1e-9
slope = g.piece(EDGES_A.index(R0_A), ncore).deriv()(r0) / ncore[i0]
xb = brentq(lambda x: x/np.tan(x) - 1 - r0*slope, 1e-6, np.pi - 1e-6)
npc = ncore.copy()
npc[in0] = ncore[i0]*r0/np.sin(xb) * np.sin(xb*r[in0]/r0) / r[in0]
systems, refs = dict(AE=AE, FC=FC), dict(AE=ae, FC=scf(g, FC, fv, ae['V'] - vhc))
for name, core in (('PS', 0*r), ('NLCC', npc*g.vol)):
    scr = g.J[0] @ rho_ps + xc((rho_ps + core)/g.vol)[1]
    vion = [v - scr for v in vscr]
    systems[name] = dict(vext=[vion[0], vion[1], vion[1], vion[1]], core=core, val=[0, 1],
                         f=fv, states=[(0, 0), (1, 0)])
    refs[name] = scf(g, systems[name], fv, scr)

print(f"Si Z={Z}, 3s2 3p2, LDA (Slater+PW92); grid {g.N} points, box {g.R*BOHR:.1f} A")
print(f"rc = {rc*BOHR:.2f} A, core-correction radius r0 = {r0*BOHR:.2f} A, "
      f"model core charge = {npc @ g.vol:.4f} e")
print("L=2 weights s->d, p->p, p->f: "
      f"{WEIGHT[(0,2,2)]:.3f} {WEIGHT[(1,2,1)]:.3f} {WEIGHT[(1,2,3)]:.3f}")
print(f"charge inside rc: 3s {cps[0][ins] @ cps[0][ins] + 0.5*0:.4f} e, "
      f"3p {cps[1][ins] @ cps[1][ins]:.4f} e (nodes with r < rc)")
h, ha = 0.02, 0.015
print(f"difference steps: {h} e (spherical), {ha} e (axial)")
print("columns below: H_ss  H_sp  H_pp  h2, all in eV")
res = {}
for name, S in systems.items():
    ref, val = refs[name], S['val']
    ev = ref['eps'][val]
    assert abs(ev - ae['eps'][3:]).max() < 1e-6
    h0, h2 = hardness(g, S, ref, 0), hardness(g, S, ref, 2)
    res[name] = (h0, h2)
    assert abs(h0['tot'][0, 1] - h0['tot'][1, 0]) < 1e-9
    assert abs(h0['dn'].sum(0) - 1).max() < 1e-8
    fd = np.zeros((2, 2))
    for j, d in enumerate(([1., 0.], [0., 1.], [-1., 1.])):
        d = np.array(d)
        df = np.zeros(len(S['f']))
        df[val] = d
        runs = [ref if t == 0 else scf(g, S, S['f'] + t*h*df, ref['V']) for t in range(-2, 3)]
        En = [x['E'] for x in runs]
        assert abs(d1(En, h) - d @ ev) < 1e-6                        # Janak
        assert abs(0.5*d2(En, h) - d @ h0['tot'] @ d) < 2e-5         # energy curvature
        de_fd = 0.5*d1([x['eps'][val] for x in runs], h)
        assert abs(de_fd - h0['tot'] @ d).max() < 5e-6               # eigenvalue slope
        assert abs(d1([x['rho'] for x in runs], h) - h0['dn'] @ d).max() < 5e-6
        if j < 2:
            fd[:, j] = de_fd
        fro = [ref['rho'] + S['core'] + t*h*(df @ ref['c']**2) for t in range(-2, 3)]
        assert abs(0.5*d2([x @ xc(x/g.vol)[0] for x in fro], h) - d @ h0['xc'] @ d) < 1e-6
    assert abs(fd[0, 1] - fd[1, 0]) < 5e-6
    parts = field_form(g, ref['c'][val])
    h0['parts'] = parts
    assert abs(parts.sum(0) + 0.5/g.R - h0['H']).max() < 1e-7
    ax = 0.5*d1([axial(g, S, ref, t*ha, h0['pre'], h2['pre']) if t else 0
                 for t in range(-2, 3)], ha)
    hpp, q = h0['tot'][1, 1], h2['tot'][1, 1]
    assert abs(ax - np.array([h0['tot'][0, 1], hpp + 4*q, hpp - 2*q])).max() < 1e-5
    q_fd = (ax[1] - ax[2]) / 6
    assert abs(q_fd - q) < 3e-6
    assert h0['stab'] > 0 and h2['stab'] > 0
    if name != 'FC':
        assert h0['chimax'] < 1e-9 and h2['chimax'] < 1e-9
        assert np.linalg.eigvalsh(0.5*(h0['rel'] + h0['rel'].T)).max() < 0 and h2['rel'][1, 1] < 0
    print(f"{name}: eps_3s = {ev[0]*EV:.4f} eV, eps_3p = {ev[1]*EV:.4f} eV, "
          f"min eig(1-chi0 K): L=0 {h0['stab']:.3f}, L=2 {h2['stab']:.3f}")
    for key, lab in (('H', 'Hartree'), ('xc', 'xc'), ('rel', 'relaxation'), ('tot', 'total')):
        a = h0[key]*EV
        print(f"  {name:4s} {lab:11s} {a[0,0]:9.4f} {a[0,1]:9.4f} {a[1,1]:9.4f} {h2[key][1,1]*EV:9.5f}")
    print(f"  {name:4s} {'finite diff':11s} {fd[0,0]*EV:9.4f} {fd[0,1]*EV:9.4f} "
          f"{fd[1,1]*EV:9.4f} {q_fd*EV:9.5f}")
    print(f"  {name:4s} H_00, H_01, H_11 = {(hpp+4*q)*EV:.4f} {(hpp-2*q)*EV:.4f} {(hpp+q)*EV:.4f} eV")

# norm conservation confines the Hartree error to r < rc; a model core weakens the xc term
ne_in = EDGES_A.index(RC_A)
dparts = res['PS'][0]['parts'] - res['AE'][0]['parts']
dH = res['PS'][0]['H'] - res['AE'][0]['H']
assert abs(dparts[ne_in:]).max() < 1e-7
assert abs(dparts[:ne_in].sum(0) - dH).max() < 2e-7 and abs(dH).max() > 1e-5
assert np.all(abs(res['NLCC'][0]['xc']) < abs(res['PS'][0]['xc']))
din = dparts[:ne_in].sum(0)*EV
print(f"Hartree PS-AE from r<rc (ss sp pp): {din[0,0]:.4f} {din[0,1]:.4f} {din[1,1]:.4f} eV")
for a, b, lab in (('AE', 'FC', 'core relaxation AE-FC'), ('PS', 'AE', 'total PS-AE'),
                  ('NLCC', 'AE', 'total NLCC-AE'), ('PS', 'FC', 'total PS-FC'),
                  ('NLCC', 'FC', 'total NLCC-FC')):
    x = (res[a][0]['tot'] - res[b][0]['tot'])*EV
    y = (res[a][1]['tot'] - res[b][1]['tot'])[1, 1]*EV
    print(f"{lab} (ss sp pp h2): {x[0,0]:.4f} {x[0,1]:.4f} {x[1,1]:.4f} {y:.5f} eV")
x = res['AE'][0]['tot']
print(f"AE total (ss sp pp h2): {x[0,0]:.6f} {x[0,1]:.6f} {x[1,1]:.6f} "
      f"{res['AE'][1]['tot'][1,1]:.6f} hartree")

for lab, d in (('3s->3p promotion', np.array([-1., 1.])), ('3p ionization', np.array([0., -1.]))):
    for name, S in systems.items():
        ref = refs[name]
        df = np.zeros(len(S['f']))
        df[S['val']] = d
        dE = scf(g, S, S['f'] + df, ref['V'])['E'] - ref['E']
        lin = d @ ref['eps'][S['val']]
        curv = d @ res[name][0]['tot'] @ d
        if d[0] == 0:
            assert abs(dE - lin - curv) < 0.3*abs(dE - lin)
        print(f"{lab} {name:4s}: linear {lin*EV:.4f}, df.H.df {curv*EV:.4f}, "
              f"sum {(lin+curv)*EV:.4f}, SCF {dE*EV:.4f} eV")

g2 = Grid(np.array(EDGES_A[:-1] + [15.0, 18.0])/BOHR, 14)
S2, ae2 = all_electron(g2)
dev = max(abs(hardness(g2, S2, ae2, L)['tot'] - res['AE'][L//2]['tot']).max() for L in (0, 2))
assert dev < 1e-6 and abs(ae2['E'] - ae['E']) < 1e-5
print(f"AE total energy {ae['E']*EV:.3f} eV; finer grid ({g2.N} points, {g2.R*BOHR:.0f} A) "
      f"changes H by {dev*EV:.1e} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Si Z=14, 3s2 3p2, LDA (Slater+PW92); grid 131 points, box 16.0 A
rc = 0.95 A, core-correction radius r0 = 0.50 A, model core charge = 3.1277 e
L=2 weights s->d, p->p, p->f: 1.000 0.400 0.600
charge inside rc: 3s 0.3657 e, 3p 0.2040 e (nodes with r < rc)
difference steps: 0.02 e (spherical), 0.015 e (axial)
columns below: H_ss  H_sp  H_pp  h2, all in eV
AE: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  AE   Hartree        5.6874    4.9528    4.4346   0.08725
  AE   xc            -0.3495   -0.2766   -0.2680  -0.05359
  AE   relaxation    -1.2682   -1.0034   -0.7977  -0.00486
  AE   total          4.0697    3.6728    3.3689   0.02880
  AE   finite diff    4.0697    3.6728    3.3689   0.02880
  AE   H_00, H_01, H_11 = 3.4841 3.3113 3.3977 eV
FC: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  FC   Hartree        5.6874    4.9528    4.4346   0.08725
  FC   xc            -0.3495   -0.2766   -0.2680  -0.05359
  FC   relaxation    -1.2663   -1.0028   -0.7975  -0.00458
  FC   total          4.0715    3.6734    3.3691   0.02908
  FC   finite diff    4.0715    3.6734    3.3691   0.02908
  FC   H_00, H_01, H_11 = 3.4855 3.3110 3.3982 eV
PS: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  PS   Hartree        5.6657    4.9360    4.4218   0.08905
  PS   xc            -0.4040   -0.3067   -0.2845  -0.05690
  PS   relaxation    -1.2001   -0.9595   -0.7700  -0.00385
  PS   total          4.0617    3.6697    3.3674   0.02830
  PS   finite diff    4.0617    3.6697    3.3674   0.02830
  PS   H_00, H_01, H_11 = 3.4806 3.3108 3.3957 eV
NLCC: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.912
  NLCC Hartree        5.6657    4.9360    4.4218   0.08905
  NLCC xc            -0.3519   -0.2796   -0.2702  -0.05404
  NLCC relaxation    -1.2457   -0.9858   -0.7839  -0.00445
  NLCC total          4.0680    3.6705    3.3677   0.03055
  NLCC finite diff    4.0680    3.6705    3.3677   0.03055
  NLCC H_00, H_01, H_11 = 3.4899 3.3066 3.3982 eV
Hartree PS-AE from r<rc (ss sp pp): -0.0217 -0.0168 -0.0128 eV
core relaxation AE-FC (ss sp pp h2): -0.0018 -0.0006 -0.0002 -0.00028 eV
total PS-AE (ss sp pp h2): -0.0081 -0.0030 -0.0015 -0.00049 eV
total NLCC-AE (ss sp pp h2): -0.0017 -0.0022 -0.0012 0.00176 eV
total PS-FC (ss sp pp h2): -0.0099 -0.0037 -0.0018 -0.00077 eV
total NLCC-FC (ss sp pp h2): -0.0035 -0.0029 -0.0015 0.00148 eV
AE total (ss sp pp h2): 0.149559 0.134972 0.123805 0.001058 hartree
3s->3p promotion AE  : linear 6.6615, df.H.df 0.0931, sum 6.7546, SCF 6.7503 eV
3s->3p promotion FC  : linear 6.6615, df.H.df 0.0939, sum 6.7554, SCF 6.7511 eV
3s->3p promotion PS  : linear 6.6615, df.H.df 0.0895, sum 6.7511, SCF 6.7466 eV
3s->3p promotion NLCC: linear 6.6615, df.H.df 0.0946, sum 6.7562, SCF 6.7521 eV
3p ionization AE  : linear 4.1718, df.H.df 3.3689, sum 7.5407, SCF 7.8335 eV
3p ionization FC  : linear 4.1718, df.H.df 3.3691, sum 7.5409, SCF 7.8347 eV
3p ionization PS  : linear 4.1718, df.H.df 3.3674, sum 7.5392, SCF 7.8292 eV
3p ionization NLCC: linear 4.1718, df.H.df 3.3677, sum 7.5394, SCF 7.8306 eV
AE total energy -7842.151 eV; finer grid (168 points, 18 A) changes H by 2.7e-10 eV
ALL CHECKS PASSED
```
